# Taylor–Aris dispersion of an inert precursor pulse in laminar tube flow: verification in Python

```python
"""Taylor-Aris dispersion of an inert pulse in laminar tube flow.

Result under test: the long-time axial dispersivity is
    K = D + U^2 R^2 / (48 D),
where D is molecular diffusivity, U mean velocity and R tube radius.
Scaled variables: length/R, time*D/R^2, Peclet number pe = U R/D.
The radial coordinate is s = (r/R)^2, uniform on [0,1] for area averages.
A Legendre-Galerkin solution of the original transport equation, random
walks and Fourier inversion are compared with the derived formulas.
The example is a rough model of a precursor line for atomic layer deposition.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jn_zeros, ndtr


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def close(value, reference, rtol):
    assert abs(value - reference) <= rtol * abs(reference), (value, reference)


# ---------- Rough inputs and hard-sphere gas properties, SI ----------
radius, length, temperature = 5e-3, 1.0, 400.0
torr = const.atm / 760
pressure = 5 * torr
flow_sccm, dose_time = 100.0, 0.050
mass_carrier, mass_precursor = 28.0 * const.atomic_mass, 72.0 * const.atomic_mass
diameter_carrier, diameter_pair = 0.37e-9, 0.50e-9
thermal = const.k * temperature
reduced_mass = mass_carrier * mass_precursor / (mass_carrier + mass_precursor)


def line_state(p, pair_diameter=diameter_pair):
    density = p / thermal
    diffusion = 3 / (8 * density * pair_diameter**2) * np.sqrt(
        thermal / (2 * np.pi * reduced_mass))
    molecules_per_s = flow_sccm * 1e-6 / 60 * const.atm / (const.k * 273.15)
    velocity = molecules_per_s / (density * np.pi * radius**2)
    return diffusion, velocity


def taylor_aris(diffusion, velocity):
    return diffusion + velocity**2 * radius**2 / (48 * diffusion)


D, U = line_state(pressure)
pe = U * radius / D
K = taylor_aris(D, U)
K_scaled = K / D
time_unit = radius**2 / D
transit = length / U
tau_exit = transit / time_unit

# ---------- Radial Galerkin operator ----------
size = 20
nodes, weights = legendre.leggauss(48)
s_nodes, s_weights = (nodes + 1) / 2, weights / 2
norms = np.sqrt(2 * np.arange(size) + 1)
basis = legendre.legvander(nodes, size - 1) * norms
slopes = 2 * legendre.legval(nodes, legendre.legder(np.eye(size))).T * norms
radial = -4 * slopes.T @ ((s_weights * s_nodes)[:, None] * slopes)
radial = (radial + radial.T) / 2
radial[0, :] = 0
radial[:, 0] = 0
identity = np.eye(size)
uniform = identity[0]
axis_start = norms * (-1.0) ** np.arange(size)
wall_values = norms.copy()


def multiply_by(profile):
    matrix = basis.T @ ((s_weights * profile)[:, None] * basis)
    return (matrix + matrix.T) / 2


deviation = multiply_by(1 - 2 * s_nodes)


def axial_moments(tau, start=uniform):
    generator = np.zeros((4 * size, 4 * size))
    for p in range(4):
        row = slice(p * size, (p + 1) * size)
        generator[row, row] = radial
        if p >= 1:
            generator[row, (p - 1) * size:p * size] = p * pe * deviation
        if p >= 2:
            generator[row, (p - 2) * size:(p - 1) * size] = p * (p - 1) * identity
    initial = np.zeros(4 * size)
    initial[:size] = start
    return (expm(generator * tau) @ initial)[::size]


# ---------- Symbolic cell problem ----------
s = sp.symbols("s", positive=True)
shear = 1 - 2 * s
cell_slope = sp.cancel(-sp.integrate(shear, s) / (4 * s))
cell = sp.integrate(cell_slope, s)
cell = sp.expand(cell - sp.integrate(cell, (s, 0, 1)))
shear_average = sp.integrate(sp.expand(shear * cell), (s, 0, 1))
square_average = sp.integrate(sp.expand(cell**2), (s, 0, 1))
third_average = sp.integrate(sp.expand(shear * cell**2), (s, 0, 1))
assert sp.expand(cell - (sp.Rational(1, 12) - s / 4 + s**2 / 8)) == 0
assert cell_slope.subs(s, 1) == 0
assert shear_average == sp.Rational(1, 48)
assert 2 * square_average == sp.Rational(1, 360)
assert third_average == sp.Rational(1, 2880)

# ---------- Variance at all times, and effect of starting radius ----------
zeros = jn_zeros(1, 100)


def variance_formula(tau):
    transient = 128 * np.sum(np.exp(-zeros**2 * tau) / zeros**8)
    return 2 * tau + pe**2 * (tau / 24 - 1 / 360 + transient)


for tau in (0.01, 0.1, 1.0, tau_exit):
    close(axial_moments(tau)[2], variance_formula(tau), 1e-5)
early = 1e-3
close(axial_moments(early)[2] - 2 * early, pe**2 * early**2 / 3, 0.015)
first, second = axial_moments(6), axial_moments(8)
close((second[2] - first[2]) / 4, K_scaled, 1e-6)
close((second[3] - first[3]) / 2, pe**3 / 480, 1e-5)
axis_first, axis_second = axial_moments(6, axis_start), axial_moments(8, axis_start)
axis_rate = (axis_second[2] - axis_second[1]**2
             - axis_first[2] + axis_first[1]**2) / 4
close(axis_second[1], pe / 12, 1e-6)
close(axis_rate, K_scaled, 1e-5)

# ---------- Random walks in the circular section ----------
rng = np.random.default_rng(73)
walkers, step, steps = 20000, 1e-3, 1500
start_radius = np.sqrt(rng.random(walkers))
angle = 2 * np.pi * rng.random(walkers)
position = np.array([start_radius * np.cos(angle), start_radius * np.sin(angle)])
displacement = np.zeros(walkers)
for _ in range(steps):
    displacement += step * (1 - 2 * np.sum(position**2, axis=0))
    position += np.sqrt(2 * step) * rng.standard_normal(position.shape)
    distance = np.sqrt(np.sum(position**2, axis=0))
    outside = distance > 1
    position[:, outside] *= (2 - distance[outside]) / distance[outside]
walk_time = step * steps
walk_ratio = np.var(displacement) / (
    (variance_formula(walk_time) - 2 * walk_time) / pe**2)
# Sampling error is about one percent; finite steps add a small wall error.
close(walk_ratio, 1.0, 0.05)


# ---------- Long-wave eigenvalue: slip, adsorption and optimum ----------
def long_wave(peclet, profile, retention=0.0):
    q = 0.005
    velocity_matrix = peclet * multiply_by(profile)
    capacity = identity + retention * np.outer(wall_values, wall_values)
    plus = eigh(radial + q * velocity_matrix + q*q * identity,
                capacity, eigvals_only=True)[-1]
    minus = eigh(radial - q * velocity_matrix + q*q * identity,
                 capacity, eigvals_only=True)[-1]
    return (plus - minus) / (2 * q), (plus + minus) / (2 * q*q)


parabola = 2 * (1 - s_nodes)
drift, spread = long_wave(pe, parabola)
close(drift, pe, 1e-4)
close(spread, K_scaled, 2e-4)
optimum = minimize_scalar(lambda value: long_wave(value, parabola)[1] / value,
                          bounds=(3, 15), method="bounded")
close(optimum.x, np.sqrt(48), 0.01)
close(optimum.fun, 1 / np.sqrt(12), 1e-3)

number_density = pressure / thermal
free_path = 1 / (np.sqrt(2) * np.pi * diameter_carrier**2 * number_density)
knudsen = free_path / radius
slip_profile = 1 - s_nodes + 2 * knudsen
slip_profile /= np.sum(s_weights * slip_profile)
slip_spread = long_wave(pe, slip_profile)[1]
close(slip_spread, 1 + pe**2 / (48 * (1 + 4 * knudsen)**2), 2e-4)


def adsorption_formula(retention):
    return 1 / (1 + retention) + pe**2 / 48 * (
        1 + 6 * retention + 11 * retention**2) / (1 + retention)**3


for retention in (0.1, 1.0):
    wall_drift, wall_spread = long_wave(pe, parabola, retention)
    close(wall_drift, pe / (1 + retention), 2e-4)
    close(wall_spread, adsorption_formula(retention), 5e-4)
retention = 0.1
wall_spread = long_wave(pe, parabola, retention)[1]

# ---------- Full distribution by Fourier inversion ----------
wave_step = 0.01
waves = (np.arange(400) + 0.5) * wave_step
operators = (radial[None] + 1j * pe * waves[:, None, None] * deviation
             - waves[:, None, None]**2 * identity)
rates, modes = np.linalg.eig(operators)
inverse_modes = np.linalg.inv(modes)
mode_weights = modes[:, 0, :] * inverse_modes[:, :, 0]


def cumulative(point, tau, slug=0.0):
    transform = np.sum(mode_weights * np.exp(rates * tau), axis=1)
    if slug > 0:
        transform = transform * np.expm1(1j * waves * slug) / (1j * waves * slug)
    terms = np.imag(transform * np.exp(-1j * waves * point)) / waves
    return 0.5 - wave_step / np.pi * np.sum(terms)


errors = []
for tau in (16, 64):
    sigma = np.sqrt(2 * K_scaled * tau)
    errors.append(max(abs(cumulative(z * sigma, tau) - ndtr(z))
                      for z in np.linspace(-4, 4, 81)))
assert 1.7 < errors[0] / errors[1] < 2.3, errors
exit_moments = axial_moments(tau_exit)
skewness = exit_moments[3] / exit_moments[2]**1.5
median_excess = cumulative(0, tau_exit) - 0.5
close(median_excess, skewness / (6 * np.sqrt(2 * np.pi)), 0.05)

# ---------- Purge of a finite, initially uniform slug ----------
slug = U * dose_time / radius
length_scaled = length / radius


def upstream_full(tau):
    return cumulative(length_scaled - pe * tau, tau, slug)


def upstream_gaussian(tau, dispersivity):
    sigma = np.sqrt(2 * dispersivity * tau)
    upper = (length_scaled - pe * tau) / sigma
    lower = upper - slug / sigma
    primitive = lambda z: z * ndtr(z) + np.exp(-z*z / 2) / np.sqrt(2 * np.pi)
    return sigma / slug * (primitive(upper) - primitive(lower))


def purge_time(fraction, function):
    return time_unit * brentq(lambda tau: function(tau) - fraction,
                              0.5 * tau_exit, 3 * tau_exit)


purges = {}
for fraction in (1e-3, 1e-6):
    full = purge_time(fraction, upstream_full)
    approximate = purge_time(fraction, lambda tau: upstream_gaussian(tau, K_scaled))
    molecular = purge_time(fraction, lambda tau: upstream_gaussian(tau, 1.0))
    close(approximate, full, 0.02)
    assert molecular < full
    purges[fraction] = full, approximate, molecular
no_diffusion = (length - U * dose_time / 2) / (2 * U * 1e-3)
area_grid = (np.arange(100000) + 0.5) / 100000
slug_grid = (np.arange(20) + 0.5) / 20 * U * dose_time
left_behind = np.mean([np.mean(start + 2*U*(1-area_grid)*no_diffusion < length)
                       for start in slug_grid])
close(left_behind, 1e-3, 0.02)
assert no_diffusion > purges[1e-3][0]

# ---------- Width at a fixed outlet and pressure scaling ----------
sigma_x = radius * np.sqrt(variance_formula(tau_exit))
sigma_t = np.sqrt(2 * K * length / U**3)


def outlet_signal(time):
    return np.exp(-(length-U*time)**2 / (4*K*time)) / np.sqrt(4*np.pi*K*time)


signal_moments = [quad(lambda time: time**p * outlet_signal(time),
                       0.3*transit, 2*transit, points=[transit],
                       epsabs=1e-12, limit=200)[0] for p in range(3)]
signal_mean = signal_moments[1] / signal_moments[0]
signal_width = np.sqrt(signal_moments[2]/signal_moments[0] - signal_mean**2)
close(signal_width, sigma_t, 0.01)
D_half, U_half = line_state(pressure / 2)
K_half = taylor_aris(D_half, U_half)
sigma_t_half = np.sqrt(2 * K_half * length / U_half**3)
close(K_half / U_half, K / U, 1e-12)
close(sigma_t_half, sigma_t / 2, 1e-12)

# ---------- Sizes of neglected effects ----------
viscosity = 5 / (16 * diameter_carrier**2) * np.sqrt(mass_carrier*thermal/np.pi)
mass_density = number_density * mass_carrier
reynolds = 2 * radius * U * mass_density / viscosity
development = U * radius**2 * mass_density / (viscosity * jn_zeros(0, 1)[0]**2)
inlet_pressure = np.sqrt(pressure**2 + 16*viscosity*U*pressure*length/radius**2)
pressure_width = np.sqrt((inlet_pressure**2 + pressure**2) / (2*pressure**2))
mole_fraction = 0.05
density_excess = mole_fraction * (mass_precursor / mass_carrier - 1)
buoyant_speed = density_excess*mass_density*const.g*radius**2 / (8*viscosity)
D_large, _ = line_state(pressure, 1.1 * diameter_pair)
K_large = taylor_aris(D_large, U)
mean_speed = np.sqrt(8 * thermal / (np.pi * mass_precursor))
wall_time = 2 * radius * retention / mean_speed
attempt_time = 1e-13
binding = thermal * np.log(wall_time / attempt_time) / const.e

# ---------- Printed results ----------
show("Tube radius", radius*1e3, "mm")
show("Tube length", length*100, "cm")
show("Temperature", temperature, "K")
show("Outlet pressure", pressure/torr, "Torr")
show("Carrier flow (0 C, 1 atm)", flow_sccm, "sccm")
show("Dose time", dose_time*1e3, "ms")
show("Rough collision diameter, precursor-carrier", diameter_pair*1e9, "nm")
show("Rough collision diameter, carrier", diameter_carrier*1e9, "nm")
show("Precursor molar mass", mass_precursor/const.atomic_mass, "g/mol")
show("Molecular diffusivity D", D*1e4, "cm2/s")
show("Mean velocity U", U*100, "cm/s")
show("Peclet number UR/D", pe)
show("Flow contribution to K", (K-D)*1e4, "cm2/s")
show("Taylor-Aris dispersivity K", K*1e4, "cm2/s")
show("K/D", K_scaled)
show("Radial diffusion time R2/D", time_unit*1e3, "ms")
show("Slowest radial relaxation time", time_unit/zeros[0]**2*1e3, "ms")
show("Transit time", transit*1e3, "ms")
show("Transit time / (R2/D)", tau_exit)
for tau in (0.01, 0.1, 1.0, tau_exit):
    show(f"Variance/(2Kt) at scaled time {tau:.4g}",
         axial_moments(tau)[2]/(2*K_scaled*tau))
show("Random-walk / predicted flow variance", walk_ratio)
show("Point-pulse spatial width at transit time", sigma_x*100, "cm")
show("Point-pulse temporal width, leading formula", sigma_t*1e3, "ms")
show("Temporal width from outlet signal", signal_width*1e3, "ms")
show("Temporal width at half pressure, neglecting pressure drop", sigma_t_half*1e3, "ms")
show("Skewness at transit time", skewness)
show("Maximum distribution error at scaled time 16", errors[0])
show("Maximum distribution error at scaled time 64", errors[1])
show("Initial slug length", slug*radius*100, "cm")
for fraction, values in purges.items():
    for name, value in zip(("full model", "Taylor-Aris", "axial D only"), values):
        show(f"Purge to {fraction:.0e}, {name}", value*1e3, "ms")
show("Purge to 1e-03, laminar flow without diffusion", no_diffusion, "s")
show("Peclet number at minimum K/(UR)", optimum.x)
show("Minimum K/(UR)", optimum.fun)
show("Reynolds number", reynolds)
show("Rough e-folding length of velocity development", development*100, "cm")
show("Pressure drop", (inlet_pressure-pressure)/torr, "Torr")
show("Temporal-width change from pressure drop", 100*(pressure_width-1), "%")
show("Mean free path / radius", knudsen)
show("K change from wall slip", 100*(slip_spread/K_scaled-1), "%")
show("K change for 10% larger pair diameter", 100*(K_large/K-1), "%")
show("Assumed precursor mole fraction for buoyancy", mole_fraction)
show("Buoyant speed / mean velocity", buoyant_speed/U)
show("Assumed adsorption ratio k", retention)
show("K change from reversible adsorption", 100*(wall_spread/K_scaled-1), "%")
show("Pulse-speed change from adsorption", 100*(1/(1+retention)-1), "%")
show("Wall residence time giving this k", wall_time*1e6, "us")
show("Assumed desorption attempt time", attempt_time, "s")
show("Binding energy giving this k", binding, "eV")
print("all tests passed")
```

It prints:

```
Tube radius: 5 mm
Tube length: 100 cm
Temperature: 400 K
Outlet pressure: 5 Torr
Carrier flow (0 C, 1 atm): 100 sccm
Dose time: 50 ms
Rough collision diameter, precursor-carrier: 0.5 nm
Rough collision diameter, carrier: 0.37 nm
Precursor molar mass: 72 g/mol
Molecular diffusivity D: 20.136 cm2/s
Mean velocity U: 472.35 cm/s
Peclet number UR/D: 11.729
Flow contribution to K: 57.71 cm2/s
Taylor-Aris dispersivity K: 77.846 cm2/s
K/D: 3.866
Radial diffusion time R2/D: 12.416 ms
Slowest radial relaxation time: 0.84563 ms
Transit time: 211.71 ms
Transit time / (R2/D): 17.052
Variance/(2Kt) at scaled time 0.01: 0.31414
Variance/(2Kt) at scaled time 0.1: 0.6187
Variance/(2Kt) at scaled time 1: 0.95058
Variance/(2Kt) at scaled time 17.05: 0.9971
Random-walk / predicted flow variance: 0.97356
Point-pulse spatial width at transit time: 5.7329 cm
Point-pulse temporal width, leading formula: 12.155 ms
Temporal width from outlet signal: 12.195 ms
Temporal width at half pressure, neglecting pressure drop: 6.0773 ms
Skewness at transit time: 0.037689
Maximum distribution error at scaled time 16: 0.0026015
Maximum distribution error at scaled time 64: 0.0012998
Initial slug length: 23.617 cm
Purge to 1e-03, full model: 240.74 ms
Purge to 1e-03, Taylor-Aris: 241.33 ms
Purge to 1e-03, axial D only: 224.63 ms
Purge to 1e-06, full model: 266.58 ms
Purge to 1e-06, Taylor-Aris: 268.5 ms
Purge to 1e-06, axial D only: 237.82 ms
Purge to 1e-03, laminar flow without diffusion: 93.354 s
Peclet number at minimum K/(UR): 6.9282
Minimum K/(UR): 0.28868
Reynolds number: 12.846
Rough e-folding length of velocity development: 0.5553 cm
Pressure drop: 0.22874 Torr
Temporal-width change from pressure drop: 2.3129 %
Mean free path / radius: 0.0027242
K change from wall slip: -1.5898 %
K change for 10% larger pair diameter: 11.079 %
Assumed precursor mole fraction for buoyancy: 0.05
Buoyant speed / mean velocity: 0.00013863
Assumed adsorption ratio k: 0.1
K change from reversible adsorption: 18.758 %
Pulse-speed change from adsorption: -9.0909 %
Wall residence time giving this k: 2.9157 us
Assumed desorption attempt time: 1e-13 s
Binding energy giving this k: 0.59247 eV
all tests passed
```
